Appendix. Self-force and pair forces on a uniform particle mesh

Conventions

A Monte Carlo transport calculation moves particles i, j = 1, 2, … of charge qᵢ and position xᵢ in an electric field computed on a mesh. Consider a bar of length L = NΔ, with N ≥ 3, cross-section A and uniform permittivity ε. Node p lies at x = pΔ. Nothing varies across the bar, so each particle is a sheet of charge covering the cross-section. Units are SI, fields and forces count positive along +x, sgn 0 = 0, and ᵀ denotes the transpose. For a particle of charge q we write F₀ = q²/(2εA).

The force follows from three operations, namely charge assignment with weights W, a linear field solution with response matrix D, and force interpolation with weights V:

Qₚ = Σᵢ qᵢ Wₚ(xᵢ),   Eₚ = Σᵣ Dₚᵣ Qᵣ,   Fᵢ = qᵢ Σₚ Vₚ(xᵢ) Eₚ.   (1)

Here Dₚᵣ is the field at node p per unit charge at node r. A field that does not depend on the particles, such as that of an applied bias, adds a force of its own and is not counted in Fᵢ.

Write a position as x = (r + ξ)Δ, with r the nearest node and −1/2 ≤ ξ < 1/2. Nearest-grid-point (NGP) weights give 1 to node r and 0 to the others. Linear weights give 1 − |ξ| to node r and |ξ| to node r + sgn ξ.

Problem 1. Pair decomposition

Split Fᵢ into contributions of single particles. For V = W, find the part of D that determines the self-force and the sum of all forces.

Solution. Collect the weights into column vectors. Substituting each part of (1) into the next gives

Fᵢ = Σⱼ Fᵢⱼ,   Fᵢⱼ = qᵢqⱼ V(xᵢ)ᵀ D W(xⱼ).   (2)

Fᵢⱼ is the force on particle i due to particle j, and Fᵢᵢ is the self-force. Now put V = W. A number equals its transpose, so W(xⱼ)ᵀ D W(xᵢ) = W(xᵢ)ᵀ Dᵀ W(xⱼ). With the symmetric part S = (D + Dᵀ)/2,

Fᵢⱼ + Fⱼᵢ = 2qᵢqⱼ W(xᵢ)ᵀ S W(xⱼ).   (3)

Setting j = i in (3), or summing it over both indices, gives

Fᵢᵢ = qᵢ² W(xᵢ)ᵀ S W(xᵢ),   Σᵢ Fᵢ = Qᵀ S Q.   (4)

The antisymmetric part of D has dropped out of both.

Problem 2. The theorem and its converse

Assume equal weights, V = W, and an antisymmetric response, Dₚᵣ = −Dᵣₚ. Show that every self-force vanishes and that pair forces are equal and opposite. For NGP or linear weights, is antisymmetry necessary?

Solution. Antisymmetry means S = 0. Equations (3) and (4) then give, for all charges and positions,

Fᵢᵢ = 0,   Fᵢⱼ = −Fⱼᵢ,   Σᵢ Fᵢ = 0.   (5)

The proof uses neither the shape of the weights nor the arrangement of the nodes, so it holds for each Cartesian component in any dimension. If no other force acts, the crystal momentum of a particle in free flight obeys ħ dkᵢ/dt = Fᵢ. Forces Fᵢ evaluated from the same configuration then leave Σᵢ ħkᵢ unchanged, whatever the band structure.

For the converse, place two particles on nodes p and r. With either set of weights each W is then a unit vector, and (3) becomes Fᵢⱼ + Fⱼᵢ = 2qᵢqⱼSₚᵣ. Equal and opposite forces at all positions thus require S = 0. Absence of self-force is a weaker demand: NGP weights give Fᵢᵢ = qᵢ²Dᵣᵣ, for which a zero diagonal suffices.

Problem 3. Antisymmetry on a periodic mesh

Close the bar into a ring, identifying node N with node 0. Add a uniform neutralising background of charge −Q̄ per node, where Q̄ = Σₚ Qₚ/N. Discretise Poisson's equation and the field by

(2φₚ − φₚ₊₁ − φₚ₋₁)/Δ² = (Qₚ − Q̄)/(εAΔ),   Eₚ = −(φₚ₊₁ − φₚ₋₁)/(2Δ).   (6)

Show that D is antisymmetric.

Solution. Let U be the cyclic shift, (Uf)ₚ = fₚ₊₁, so that Uᵀ = U⁻¹. Let I be the identity and M the matrix with all entries 1/N, and define

K = 2I − U − Uᵀ,   C = (U − Uᵀ)/(2Δ).

Equations (6) read Kφ = [Δ/(εA)](I − M)Q and E = −Cφ. For a real vector f,

fᵀ(K + M)f = Σₚ (fₚ₊₁ − fₚ)² + (Σₚ fₚ)²/N.

This is positive unless f = 0, so K + M is invertible. From KM = MK = 0 and M² = M it follows that M(K + M)⁻¹ = M. Hence φ = GQ, with

G = [Δ/(εA)] [(K + M)⁻¹ − M],   (7)

solves Poisson's equation and has zero mean. Any other solution differs by a constant, which C removes. Thus D = −CG.

Both K and M are symmetric and commute with U and Uᵀ. Therefore G is symmetric and commutes with C, while Cᵀ = −C. It follows that

Dᵀ = −GᵀCᵀ = GC = CG = −D.

On a rectangular periodic mesh in more dimensions there is one shift for each axis. These shifts commute, so the same argument applies to each field component.

Problem 4. The response in closed form

Find D for the ring, and compare the NGP pair force with the force between two sheets in the continuum.

Solution. Number the nodes from 0 to N − 1, put m = p − r, and try Gₚᵣ = [Δ/(εA)] g(m) with

g(m) = (N² − 1)/(12N) − |m|/2 + m²/(2N),   |m| ≤ N.

This respects the periodicity, since g(m − N) = g(m) for 0 ≤ m ≤ N. The second difference of |m|/2 is 1 at m = 0 and zero elsewhere, and that of m²/(2N) is 1/N. So 2g(m) − g(m + 1) − g(m − 1) = δₘ₀ − 1/N for |m| < N, as (6) requires. The constant term makes the sum over one period vanish, so this is the matrix (7).

The centred differences of |m| and m² are sgn m and 2m. Therefore

Dₚᵣ = [½ sgn(p − r) − (p − r)/N]/(εA),   (8)

which changes sign when p and r are exchanged. With NGP weights and nearest nodes rᵢ and rⱼ, equation (2) gives

Fᵢⱼ = [qᵢqⱼ/(2εA)] [sgn(rᵢ − rⱼ) − 2(rᵢ − rⱼ)/N].   (9)

In the continuum, the field of a sheet with its background jumps by qⱼ/(εA) at the sheet and has slope −qⱼ/(εAL) elsewhere. Its mean is zero because the potential is periodic. Take positions in −Δ/2 ≤ x < L − Δ/2 and put s = xᵢ − xⱼ. The continuum force is then

Fᶜᵢⱼ = [qᵢqⱼ/(2εA)] (sgn s − 2s/L).   (10)

The NGP force is thus the continuum force between sheets moved to their nearest nodes. For different nodes the two sign functions agree, and

Fᵢⱼ − Fᶜᵢⱼ = qᵢqⱼ(ξᵢ − ξⱼ)/(NεA).   (11)

Two particles sharing a node exert no force on each other. The error is itself antisymmetric in i and j, so it cancels from the total force.

Problem 5. Dropping one hypothesis

Keep the ring and NGP assignment. Find the self-force if (a) the force is interpolated with linear weights, or (b) the force is interpolated with NGP weights but the field is the forward difference Eₚ = −(φₚ₊₁ − φₚ)/Δ.

Solution. (a) Here D is antisymmetric but V ≠ W. By (8), a charge q assigned to node r produces no field there and the fields ±q(1/2 − 1/N)/(εA) at nodes r ± 1. Linear interpolation samples one of these neighbours with weight |ξ|, so

Fᵢᵢ = F₀ (1 − 2/N) ξ.   (12)

The particle is pushed away from its node. Integrating from ξ = 0 to 1/2 shows that each node is the top of a spurious energy hill of height F₀Δ(1 − 2/N)/8.

(b) Here V = W but the difference operator is (U − I)/Δ = C − K/(2Δ). The response becomes −CG + KG/(2Δ). Its first term is antisymmetric and its second is symmetric, so

S = (I − M)/(2εA).

Equation (4) gives

Fᵢᵢ = F₀ (1 − 1/N),   Σᵢ Fᵢ = Σₚ (Qₚ − Q̄)²/(2εA).   (13)

Each particle pushes itself toward +x, whatever the sign of its charge, and any nonuniform node charge produces a net force. Cases (a) and (b) show that neither hypothesis can be omitted from the theorem.

Problem 6. Grounded contacts

Replace the ring by a bar with φ₀ = 0 at node 0 and zero potential at node N, without background. Keep the centred differences and NGP weights, with all particles assigned to interior nodes. Find the self-force and the total force.

Solution. The potential response is

Gₚᵣ = [Δ/(εA)] [(p + r)/2 − |p − r|/2 − pr/N].

It vanishes at p = 0 and p = N, and its second difference in p comes from the term −|p − r|/2, which supplies the unit source. The centred difference gives

Dₚᵣ = [½ sgn(p − r) + r/N − 1/2]/(εA),   Sₚᵣ = (p + r − N)/(2NεA).

The response is not antisymmetric, although the mesh is uniform. For a particle at node r,

Fᵢᵢ = F₀ (2r/N − 1).   (14)

In the continuum, a sheet at x between grounded contacts has the field −q(1 − x/L)/(εA) on its left and qx/(εAL) on its right. Its charge times the mean of these fields is F₀(2x/L − 1), equal to (14) at x = rΔ. This self-force is therefore the attraction of the charge induced on the contacts.

By Gauss's law, the left and right contacts carry Q′ = −Σⱼ qⱼ(1 − rⱼ/N) and Q″ = −Σⱼ qⱼrⱼ/N. Equation (4) becomes

Σᵢ Fᵢ = (Σᵢ qᵢ) Σⱼ qⱼ(2rⱼ/N − 1)/(2εA) = (Q″² − Q′²)/(2εA).

The field vanishes inside the contacts, so the same mean-field rule gives them the forces Q′²/(2εA) and −Q″²/(2εA). The forces on particles and contacts together sum to zero.

Problem 7. Nearest-grid-point model of a germanium bar

A germanium bar at T = 300 K has length 160 nm, a square cross-section of side 50 nm and a uniform density of 10¹⁶ cm⁻³ of ionised donors. Its static dielectric constant is 16.2 (compiled value at that temperature, Ioffe Institute). Model it as a ring of N = 16 nodes, with sheet charges, equations (6) and NGP weights for both assignment and interpolation. Its electrons, of charge −e, lie at 23, 48, 52 and 94 nm. Find all forces in this model, and compare with the alternatives of Problems 5 and 6.

Solution. The bar contains four donors, which form the neutralising background of the four electrons. The spacing is Δ = 10 nm, and the force scale is

F₀ = e²/(2εA) = 3.58 × 10⁻¹⁴ N = 0.223 meV/nm.

The nearest nodes are 2, 5, 5 and 9. Equation (9) gives F₁₂ = F₁₃ = −5F₀/8, F₁₄ = −F₀/8, F₂₃ = 0 and F₂₄ = F₃₄ = −F₀/2. The full set, in meV/nm, is

i | Fᵢ₁ | Fᵢ₂ | Fᵢ₃ | Fᵢ₄ | Fᵢ
1 | 0 | -0.1396 | -0.1396 | -0.0279 | -0.3072
2 | 0.1396 | 0 | 0 | -0.1117 | 0.0279
3 | 0.1396 | 0 | 0 | -0.1117 | 0.0279
4 | 0.0279 | 0.1117 | 0.1117 | 0 | 0.2513

The diagonal is zero and the pair forces change sign across it. The totals are −11F₀/8, F₀/8, F₀/8 and 9F₀/8, whose sum is zero.

The individual pair forces still carry discretisation errors. Electrons 1 and 2 have offsets ξ₁ = 0.30 and ξ₂ = −0.20, so by (11) F₂₁ differs from its continuum value, 0.154 meV/nm, by −0.0140 meV/nm. Electrons 2 and 3 share a node and do not interact, whereas (10) gives them a repulsion of 0.212 meV/nm.

With linear interpolation, electron 1 would have the self-force 0.0586 meV/nm by (12), and each node would carry an energy hill of 0.244 meV.

With the forward difference, (13) gives each electron the self-force 0.209 meV/nm. Over one circuit of the ring along +x this force does the work 33.5 meV, which exceeds the thermal energy and equals 1.30 times Boltzmann's constant times T. The node occupations 1, 2 and 1 give Σₚ (Qₚ − Q̄)² = 5e², so the net force would be 5F₀ = 1.12 meV/nm.

With grounded contacts, the donors supply a field independent of the particles. Equation (14) gives electron 1 the self-force −3F₀/4 = −0.168 meV/nm, directed toward the nearer contact.

The ring with centred differences and NGP weights in both operations meets both hypotheses of (5). Wherever the four electrons move in this model, each has zero self-force and their pair forces are equal and opposite.